# Joint density of states at a three-dimensional M1 saddle point

## A band that is flat in one direction

Light of photon energy \(E\) lifts an electron from a full valence band to an empty conduction band with almost no change of wave vector \(\mathbf k\). The energy needed is \(E_{cv}(\mathbf k)=E_c(\mathbf k)-E_v(\mathbf k)\). The number of such transitions per unit volume and unit energy, the joint density of states, is

\[
J(E)=\frac{2}{(2\pi)^3}\int d^3k\,\delta\big(E_{cv}(\mathbf k)-E\big),
\]

where the 2 counts spin. If the optical matrix element \(M\) is constant over the states concerned, the golden rule gives a transition rate per volume \((2\pi/\hbar)|M|^2J(E)\), so the shape of \(J\) passes into the absorption.

Suppose first that \(E_{cv}\) does not depend on \(k_z\):

\[
E_{cv}=E_1+\frac{\hbar^2}{2}\left(\frac{k_x^2}{m_x}+\frac{k_y^2}{m_y}\right),\qquad |k_z|\le K .
\]

The masses are positive reduced masses, and I write \(w=E-E_1\). At fixed \(k_z\), the states with energy below \(w>0\) fill an ellipse with semi-axes \(\sqrt{2m_xw}/\hbar\) and \(\sqrt{2m_yw}/\hbar\). Its area is \(2\pi w\sqrt{m_xm_y}/\hbar^2\), which grows linearly with \(w\). Its derivative is therefore constant, and each unit length of \(k_z\) contributes

\[
D=\frac{2}{(2\pi)^3}\,\frac{2\pi\sqrt{m_xm_y}}{\hbar^2}=\frac{\sqrt{m_xm_y}}{2\pi^2\hbar^2}
\]

for \(w>0\), and nothing for \(w<0\). The slices together give a step of height \(2KD\) at \(E_1\).

## First derivation: slices with shifted thresholds

At an M1 critical point the energy has a minimum along two axes and a maximum along the third:

\[
E_{cv}=E_1+\frac{\hbar^2}{2}\left(\frac{k_x^2}{m_x}+\frac{k_y^2}{m_y}-\frac{k_z^2}{m_z}\right),\qquad m_x,m_y,m_z>0 .
\]

The minus sign is written out, so \(m_z\) is positive. At fixed \(k_z\) the band is the same paraboloid as before, with its bottom lowered by \(\hbar^2k_z^2/2m_z\). The slice still contributes \(D\), but now as soon as

\[
w+\frac{\hbar^2k_z^2}{2m_z}>0 .
\]

Hence \(J\) is \(D\) times the length of the \(k_z\) axis on which this holds. The limit \(|k_z|\le K\) is needed because the quadratic form has surfaces of constant energy that run to infinity; in a crystal the Brillouin zone is finite. In the transverse directions the region must be wide enough to hold the whole ellipse of each slice.

For \(w>0\) the condition holds at every \(k_z\), and the length is \(2K\). For \(w<0\) it requires \(|k_z|>\sqrt{2m_z|w|}/\hbar\), and the length is \(2K-2\sqrt{2m_z|w|}/\hbar\), as long as this is positive. Define

\[
Q=\frac{\hbar K}{\sqrt{2m_z}},\qquad
A=\frac{2\sqrt{2m_z}}{\hbar}\,D=\frac{1}{2\pi^2}\left(\frac{2}{\hbar^2}\right)^{3/2}\!\sqrt{m_xm_ym_z}.
\]

The last form follows from \(2\sqrt2/(2\pi^2\hbar^3)=(2/\hbar^2)^{3/2}/(2\pi^2)\). Since \(2KD=AQ\), the result is

\[
J(E)=\begin{cases}
A\left(Q-\sqrt{E_1-E}\right), & -Q^2<E-E_1<0,\\[2pt]
AQ, & E>E_1 .
\end{cases}
\]

The curve rises towards \(E_1\), where its slope from below, \(A/(2\sqrt{E_1-E})\), becomes infinite. It then turns sharply into a plateau. Below \(E_1\) the slices near \(k_z=0\) have not yet opened. The last one opens at \(E_1\), and after that there is nothing further to gain.

Two changes connect this with simpler bands. If \(m_z\to\infty\) at fixed \(K\), the width \(Q^2\) of the rise goes to zero while \(AQ=2KD\) stays fixed, which restores the step. If instead the sign of the \(k_z^2\) term is reversed, the point is a minimum. The open slices are then those with \(|k_z|<\sqrt{2m_zw}/\hbar\), and the same count gives \(J=A\sqrt{w}\) for \(0<w<Q^2\). The part missing below a saddle thus has the form of the onset at a minimum, reflected in energy.

The remaining saddle, M2, has one positive and two negative curvatures. Its energy is that of an M1 point with \(w\) replaced by \(-w\), so \(J_{M2}(w)=J_{M1}(-w)\): a plateau below the critical energy and a square-root fall above it.

## Second derivation: surfaces of constant energy

The first derivation used a quadratic band throughout a slab. The second starts from the surface on which the delta function acts, and it can be carried over to a general smooth band.

Take scaled momenta \(q_i=\hbar k_i/\sqrt{2m_i}\), so that

\[
w=q_x^2+q_y^2-q_z^2,\qquad d^3k=\frac{\sqrt{8m_xm_ym_z}}{\hbar^3}\,d^3q .
\]

A thin shell between the surfaces \(w\) and \(w+dw\) has thickness \(dw/|\nabla_q w|\). The integral over the delta function is therefore \(\int dS/|\nabla_qw|\), taken over the surface. Write \(z=q_z\) and let \(\rho\) be the distance from the \(q_z\) axis. The surface is \(\rho=\sqrt{w+z^2}\), with \(d\rho/dz=z/\rho\). Its area element and the gradient are

\[
dS=\rho\,d\varphi\sqrt{1+\frac{z^2}{\rho^2}}\,dz=\sqrt{\rho^2+z^2}\,d\varphi\,dz,\qquad
|\nabla_qw|=2\sqrt{\rho^2+z^2}.
\]

The square roots cancel:

\[
\frac{dS}{|\nabla_qw|}=\tfrac12\,d\varphi\,dz .
\]

The gradient vanishes at the saddle, but the area element shrinks in step with it, and \(J\) stays finite. The angle integral gives \(\pi\). With the prefactor \(\frac{2}{8\pi^3}\sqrt{8m_xm_ym_z}/\hbar^3\) this leaves

\[
J=\frac A2\times(\text{length of the } z \text{ axis covered by the surface}).
\]

For \(w<0\) the surface has two separate sheets, and the gap between them covers \(|z|<\sqrt{-w}\). For \(w>0\) it is one connected sheet with a neck of radius \(\sqrt w\), and no gap. With \(|z|\le Q\) the earlier result returns. The square root is half the gap between the sheets.

### What depends on the cutoff

Replace the slab by the ellipsoid \(q_x^2+q_y^2+q_z^2\le2Q^2\). On the surface the left side is \(w+2z^2\), so the covered range ends at \(|z|=\sqrt{Q^2-w/2}\), and

\[
J=A\left[\sqrt{Q^2-\tfrac w2}-\sqrt{-w}\;\theta(-w)\right],
\]

where \(\theta\) is the unit step. The root term is the same as before. The plateau is no longer flat: its slope at \(E_1\) is \(-A/(4Q)\). "Constant above \(E_1\)" is therefore exact for the quadratic band in the slab, but for a general region or band it holds only to leading order. Close to \(E_1\) a change linear in \(w\) is small beside \(\sqrt{|w|}\).

### A general smooth band

Now let \(E_{cv}(\mathbf k)\) be any smooth function with an M1 point at \(\mathbf k=0\), with axes along the principal directions. Since \(w\) and its gradient vanish there, Taylor's formula with integral remainder gives

\[
w(\mathbf k)=\sum_{ij}h_{ij}(\mathbf k)k_ik_j,\qquad
h_{ij}(\mathbf k)=\int_0^1(1-t)\,\frac{\partial^2E_{cv}}{\partial k_i\partial k_j}(t\mathbf k)\,dt .
\]

At \(\mathbf k=0\) the matrix \(h\) is diagonal, with entries \(\hbar^2/2m_x,\ \hbar^2/2m_y,\ -\hbar^2/2m_z\). Near the origin \(h_{xx}>0\), so the square in \(k_x\) can be completed:

\[
w=h_{xx}\left(k_x+\frac{h_{xy}k_y+h_{xz}k_z}{h_{xx}}\right)^2+h'_{yy}k_y^2+2h'_{yz}k_yk_z+h'_{zz}k_z^2,
\]

with \(h'_{ij}=h_{ij}-h_{xi}h_{xj}/h_{xx}\). The off-diagonal elements vanish at the origin, so there \(h'=h\), and the step can be repeated for \(k_y\). Call the last coefficient \(h''_{zz}<0\). Then

\[
q_x=\sqrt{h_{xx}}\left(k_x+\frac{h_{xy}k_y+h_{xz}k_z}{h_{xx}}\right),\quad
q_y=\sqrt{h'_{yy}}\left(k_y+\frac{h'_{yz}k_z}{h'_{yy}}\right),\quad
q_z=\sqrt{-h''_{zz}}\,k_z
\]

make \(w=q_x^2+q_y^2-q_z^2\) without remainder. At the origin \(\partial q_i/\partial k_i=\hbar/\sqrt{2m_i}\) and the other derivatives vanish, so the change of variables is invertible nearby. The volume element is the earlier one times a smooth function \(g(\mathbf q)\) with \(g(0)=1\).

Split the integrand with a smooth weight that is 1 near the saddle and 0 outside the range of these coordinates. If no other critical point has energy \(E_1\), the outer part contains only surfaces with nonzero gradient for \(E\) near \(E_1\). There \(E_{cv}\) itself can serve as one of the local coordinates. The delta function removes it and leaves a smooth function of \(E\).

In the inner part, absorb the weight into \(g\) and average over \(\varphi\) and over \(\pm z\). The average is even in \(\rho\) and in \(z\). A smooth even function \(p(\rho)\) is also smooth in \(s=\rho^2\), because \(dp/ds=p'(\rho)/2\rho=\frac12\int_0^1p''(t\rho)\,dt\) is again smooth and even, and the argument repeats. The average is therefore a smooth function \(G(s,z^2)\) with \(G(0,0)=1\), and

\[
J_{\rm inner}=A\int_{z_0}^{\infty}G(w+z^2,z^2)\,dz,\qquad z_0=\sqrt{-w}\ (w<0),\quad z_0=0\ (w>0).
\]

The weight ends the integral at finite \(z\). Continue \(G\) to small negative \(s\) by its Taylor polynomial, to as many orders as are wanted. The integral from 0 then has that many continuous derivatives through \(w=0\). Together with the outer part it forms a background \(C(w)\). For \(w<0\) the piece from 0 to \(\sqrt{|w|}\) must be subtracted. With \(z=\sqrt{|w|}\,t\) and \(s=|w|(t^2-1)\),

\[
A\sqrt{|w|}\int_0^1\!\big[1+|w|\,G_s(t^2-1)+|w|\,G_z\,t^2+\dots\big]dt
=A\sqrt{|w|}\left[1+|w|\left(\tfrac13G_z-\tfrac23G_s\right)+\dots\right],
\]

where \(G_s\) and \(G_z\) are the derivatives with respect to the first and second arguments at the origin. Hence

\[
J(E)=C(w)-A\sqrt{-w}\,\big[1+O(w)\big]\theta(-w).
\]

The coefficient \(A\) depends on the three masses at the saddle and on nothing else in the band.

As a test without mirror symmetry in \(x\) or \(z\), take \(w=(1+0.4z)x^2+0.2z^2x+y^2-z^2+0.3z^3\) in scaled momenta. Integrated numerically, the missing piece differs from the leading law by a relative \(4.1\times10^{-4}\) at \(|w|=0.01\) and \(1.0\times10^{-4}\) at \(|w|=0.0025\). The error falls in proportion to \(|w|\), as the expansion requires.

### Cosine bands

For a band over a whole rectangular zone, let \(\theta_i=k_ia_i\) and

\[
w=B_x(1-\cos\theta_x)+B_y(1-\cos\theta_y)-B_z(1-\cos\theta_z),\qquad B_i=\frac{\hbar^2}{m_ia_i^2}.
\]

Because \(1-\cos\theta=2\sin^2(\theta/2)\), the coordinates are \(q_i=\sqrt{2B_i}\sin(\theta_i/2)\). Then \(d\theta_i=\sqrt{2/B_i}\,dq_i/\sqrt{1-q_i^2/2B_i}\), and each axis contributes a factor \(1+q_i^2/4B_i+\dots\) to \(g\). The angular average of \(q_x^2\) or \(q_y^2\) is \(s/2\), so \(G_s=\frac18(1/B_x+1/B_y)\) and \(G_z=1/4B_z\). The root term is multiplied by

\[
1+\frac{|w|}{12}\left(\frac1{B_z}-\frac1{B_x}-\frac1{B_y}\right)+\dots
\]

## What each derivation assumes

Both take vertical transitions between one full and one empty band, and independent electrons and holes. The slice argument also assumes a quadratic band throughout a slab. In return it gives the whole curve: the plateau height, and the lower end at \(-Q^2\), where the surface first touches the planes \(k_z=\pm K\). That end belongs to the cutoff, not to the saddle.

The surface argument, in its general form, assumes a smooth band, three nonzero curvatures and no other critical point at the same energy. It fixes the root term but leaves \(C(w)\) undetermined. It fails where bands touch and \(E_{cv}\) is not smooth, or where a curvature vanishes and higher powers of \(k\) take over. If symmetry gives several equivalent saddles, their root terms add.

## Numbers for a saddle near 7 eV

Take \(E_1=7.0\) eV (photon wavelength 177 nm), masses 0.3, 0.4 and 1.0 in units of the free-electron mass \(m_0\), and \(K=3.0\) nm\(^{-1}\). With \(\hbar^2/2m_0=0.0381\) eV nm²,

\[
A=\frac{\sqrt{0.3\times0.4\times1.0}}{2\pi^2\,(0.0381)^{3/2}}=2.36\ \text{eV}^{-3/2}\,\text{nm}^{-3},\qquad
Q=\sqrt{0.0381}\times3.0=0.586\ \text{eV}^{1/2}.
\]

The plateau is \(AQ=1.38\) eV\(^{-1}\) nm\(^{-3}\), or \(1.38\times10^{21}\) eV\(^{-1}\) cm\(^{-3}\), and the rise begins \(Q^2=0.343\) eV below \(E_1\). At 0.10 eV below, \(J=2.36\,(0.586-0.316)=0.64\) eV\(^{-1}\) nm\(^{-3}\), less than half the plateau.

The counts below come from a grid of \(1500\times1400\times2000\) points in one octant of \(\mathbf k\) space, in energy windows of half-width 0.01 eV. \(J\) is in eV\(^{-1}\) nm\(^{-3}\).

| \(E-E_1\) (eV) | slab | count | ellipsoid | count |
|---|---|---|---|---|
| −0.20 | 0.3265 | 0.3266 | 0.5151 | 0.5152 |
| −0.05 | 0.8542 | 0.8551 | 0.9037 | 0.9045 |
| +0.05 | 1.3818 | 1.3818 | 1.3305 | 1.3305 |
| +0.20 | 1.3818 | 1.3818 | 1.1630 | 1.1630 |

The excess of 0.0009 at −0.05 eV comes from the window. Averaging \(\sqrt d\) over a half-width \(h\) lowers it by the fraction \(h^2/24d^2\), here 0.17 %, and \(0.0017\times2.36\sqrt{0.05}=0.0009\).

For the cosine band, take cell lengths 0.32, 0.32 and 0.52 nm, which give \(B_x,B_y,B_z=2.48,\ 1.86,\ 0.282\) eV. Now \(J(E_1)=2.88\) eV\(^{-1}\) nm\(^{-3}\), twice the slab value, mainly because the zone reaches to \(\pi/a_z=6.04\) nm\(^{-1}\) instead of 3.0. The root coefficient is unchanged: at 0.001 eV below \(E_1\) it exceeds \(A\) by a relative \(2.2\times10^{-4}\), in line with the predicted correction of 0.217 per eV.

The average slope of \(J\) between \(E_1\) and a point at distance \(d\) shows the asymmetry. Above \(E_1\) it is 0.358 eV\(^{-2}\) nm\(^{-3}\) both for \(d=0.004\) eV and for \(d=0.001\) eV. Below \(E_1\) it nearly doubles, from 37.7 to 75.0. Of this, \(A/\sqrt d\) gives 37.3 and 74.6, and the rest is almost entirely the slope of the background. From \(E_1\) to 0.1 eV above, \(J\) rises by 1.3 %. The ellipsoid's plateau falls instead, so even the sign of the slope is not a property of the saddle.

## Beside gallium nitride

The energy and cell lengths are rough values for GaN, which has a strong interband structure, called E1, near 7 eV. The masses are round choices of a plausible size, not fitted to GaN, and the rectangular cell replaces a hexagonal one. The plateau height is thus a model number, and nothing here shows that the structure in GaN comes from a single M1 point. For these masses the pure root law is a fair guide near \(E_1\): the drop over the first 0.1 eV below \(E_1\) is 7 % larger in the cosine band than \(A\sqrt{0.1\ \text{eV}}\). About 2 % is the correction to the root term and about 5 % is the slope of the background, which a quadratic band can also have (in the ellipsoid the same drop is 13 % smaller). A flatter \(z\) direction makes the departure larger: 14 % for \(m_z=3m_0\) and 31 % for \(m_z=5m_0\).

Finite lifetime matters more. With a Lorentzian of half-width \(\Gamma\) roughly 0.1 eV, the slab model loses at \(E_1\) the fraction

\[
\int_0^\infty\frac{dx}{\pi}\,\frac{\Gamma}{x^2+\Gamma^2}\,\frac{\min(\sqrt x,\,Q)}{Q}=29\ \%
\]

of its plateau, and the sharp corner is rounded away. The fraction depends on the cutoff: the same Lorentzian lowers \(J(E_1)\) of the cosine band by 17 %. An electric field \(F\) along \(x\) also rounds the corner, over an energy that grows with the field, and puts decaying oscillations on the plateau. Balancing \(eF\ell\) against \(\hbar^2/2m_x\ell^2\) gives a length \(\ell\) and an energy \((e^2F^2\hbar^2/2m_x)^{1/3}\), which is 0.11 eV at 1 MV/cm. At that field the slab model loses about 21 % of its plateau at \(E_1\) and overshoots the plateau by about 8 % some 0.1 to 0.15 eV above.

The attraction between electron and hole brings in a further energy, which does not depend on the field. For transverse motion with mass \(\mu=\sqrt{m_xm_y}\) and relative permittivity \(\varepsilon\), minimising \(\hbar^2/2\mu r^2-e^2/4\pi\varepsilon_0\varepsilon r\) over \(r\) gives a depth of 13.6 eV \(\times(\mu/m_0)/\varepsilon^2\). With \(\varepsilon\) roughly 5.3 this is 0.17 eV. It is the Rydberg of a three-dimensional pair. For motion confined to the plane, with no separation along \(z\), the state \(e^{-r/a}\) has \(\langle 1/r\rangle=2/a\) and binds four times as strongly, by 0.67 eV. The two values are about half and about twice the width of the rise in the slab model. They are scales and not the binding energy of a state, since the motion along \(z\) has negative mass. A measured spectrum at such a point therefore cannot be read as \(J(E)\) alone. The square root and plateau describe the independent-particle part, and they can show as a distinct corner only if broadening, field and attraction all act on energies well below the width of the rise, which is \(Q^2\) in the slab model.

The numerical output below lists the main values for the slab, the ellipsoid and the cosine band. It does not include the broadening loss of the cosine band, the changes of \(J\) in the field, the results for heavier \(m_z\) or the planar binding energy.

## Computed results

```
E1 = 7.00 eV, photon wavelength = 177.1 nm
masses mx, my, mz = 0.3, 0.4, 1.0 m0; K = 3.0 1/nm
hbar^2/(2 m0) = 0.038100 eV nm^2
A = 2.3598 eV^-1.5 nm^-3
Q = 0.5856 eV^0.5, Q^2 = 0.3429 eV
plateau A Q = 1.3818 eV^-1 nm^-3 = 1.382e+21 eV^-1 cm^-3
plateau from stacked 2D densities = 1.3818 eV^-1 nm^-3
counting window half-width = 0.010 eV
J in eV^-1 nm^-3: slab formula, slab count, ellipsoid formula, count
E-E1 = -0.30 eV: 0.0893 0.0894 0.3642 0.3643
E-E1 = -0.20 eV: 0.3265 0.3266 0.5151 0.5152
E-E1 = -0.10 eV: 0.6356 0.6359 0.7329 0.7332
E-E1 = -0.05 eV: 0.8542 0.8551 0.9037 0.9045
E-E1 = +0.05 eV: 1.3818 1.3818 1.3305 1.3305
E-E1 = +0.10 eV: 1.3818 1.3818 1.2771 1.2771
E-E1 = +0.20 eV: 1.3818 1.3818 1.1630 1.1630
cosine cell lengths = 0.32, 0.32, 0.52 nm
Bx, By, Bz = 2.4805, 1.8603, 0.2818 eV
cosine J(E1) = 2.8814 eV^-1 nm^-3
root term / (A sqrt(d)) at d = 0.004 eV: 1.000861
root term / (A sqrt(d)) at d = 0.001 eV: 1.000216
root correction, formula = 0.2173 per eV
root correction, measured = 0.2160 per eV
secant slopes at d = 0.004 eV, above and below: 0.3584, 37.702 eV^-2 nm^-3
secant slopes at d = 0.001 eV, above and below: 0.3582, 74.998 eV^-2 nm^-3
cubic band, relative error of root law at |w| = 0.01: 4.134e-04
cubic band, relative error of root law at |w| = 0.0025: 1.032e-04
cosine drop at -0.1 eV / (A sqrt) = 1.0716
cosine change of J from E1 to +0.1 eV = 1.26 %
broadening half-width = 0.10 eV
loss of plateau at E1 by broadening = 29.0 %
dielectric constant = 5.3, binding scale = 0.168 eV
field = 1.0 MV/cm along x, energy scale = 0.108 eV
```
